# Why narrowing superjunction columns eventually raises on-resistance

## The result and what is held fixed

A superjunction drift region conducts through n columns separated by p columns. Narrowing the columns allows heavier doping at the same off-state lateral field, and this lowers the resistance. The built-in voltage, however, depletes both edges of every n column even when no drain voltage is applied. At fixed dose per column the depleted edges shrink only as the square root of the column width, so they take a growing share of it. The resistance passes through a minimum and then rises.

Let each column have width $w$, doping $N$, permittivity $\varepsilon$ and length $L$, and let $\mu$ be the electron mobility along the column. Let $E_l$ be the lateral peak field at full depletion in the off state, $V_{bi}$ the built-in voltage and $V_T=kT/q$, with $q>0$. For constant $\mu$, $V_{bi}$ and $E_l$, the specific on-resistance (resistance times total area) is

$$
R=\frac{Lw}{\mu\varepsilon E_l\left(1-\sqrt{w_0/w}\right)},\qquad
w_0=\frac{2V_*}{E_l},\qquad V_*=V_{bi}-2V_T .
$$

Its minimum lies at $w=9w_0/4$, where one third of the n column conducts.

The qualification "at fixed dose" matters. If the doping is fixed instead, narrowing raises the resistance from the start.

The model has equal, charge-balanced columns, abrupt junctions, full dopant ionization and Boltzmann carriers. The columns are long compared with their width, so the lateral problem is one-dimensional. The p columns are tied to the source, and the drain voltage is at first taken as small. Contacts, the transistor channel and the substrate are left out.

## Why narrowing helps at first

In the off state both columns are fully depleted. By symmetry the lateral field vanishes at each column centre. Gauss's law over the distance $w/2$ from centre to junction gives

$$
E_l=\frac{qN}{\varepsilon}\frac{w}{2},\qquad\text{so}\qquad qNw=2\varepsilon E_l .
$$

A fixed lateral field therefore means a fixed dose $Nw$, and $N$ rises as $1/w$.

Let $f$ be the open fraction, defined as the mobile sheet density in the n column divided by $Nw$. Per unit depth, one n column has conductance $q\mu Nwf/L$. It serves an area $2w$, because the p column beside it carries no electron current. Hence

$$
R=\frac{2w\,L}{q\mu Nwf}=\frac{2wL}{2\mu\varepsilon E_l f}=\frac{Lw}{\mu\varepsilon E_l f}.
$$

With no built-in depletion, $f=1$ and $R\propto w$. Each column then has the same conductance whatever its width, and narrower columns pack more of them into the same area.

## How much width the built-in voltage removes

Take the lateral potential $\phi$ as zero at the junction. The junction is symmetric, so half of the built-in voltage falls on each side, and a neutral n core sits at $\phi=V_{bi}/2$. On the n side holes are negligible, and Poisson's equation reads

$$
\phi''=-\frac{qN}{\varepsilon}\left[1-e^{(\phi-V_{bi}/2)/V_T}\right].
$$

Multiplying by $\phi'$ makes both sides total derivatives:

$$
\frac{d}{dx}\frac{(\phi')^2}{2}
=-\frac{qN}{\varepsilon}\frac{d}{dx}\left[\phi-V_Te^{(\phi-V_{bi}/2)/V_T}\right].
$$

Integrate from the junction, where $|\phi'|=E_j$, to the neutral core, where $\phi'=0$. The exponential equals 1 in the core and is negligible at the junction, since $V_{bi}/2\gg V_T$. This leaves

$$
\frac{E_j^2}{2}=\frac{qN}{\varepsilon}\left(\frac{V_{bi}}2-V_T\right),
\qquad E_j^2=\frac{qN}{\varepsilon}V_* .
$$

The term $-V_T$ on each side accounts for the gradual edge of the electron distribution.

Gauss's law, applied now to the on state, says that the missing electron charge next to one junction is $\varepsilon E_j$. Let $x$ be the width of fully depleted material that would lack the same charge. Then $qNx=\varepsilon E_j$, and

$$
x=\frac{\varepsilon E_j}{qN}=\sqrt{\frac{\varepsilon V_*}{qN}}.
$$

Each n column has two such edges. Inserting $qN=2\varepsilon E_l/w$ gives

$$
x=\sqrt{\frac{V_*w}{2E_l}},\qquad
\frac{2x}{w}=\sqrt{\frac{2V_*}{E_lw}}=\sqrt{\frac{w_0}{w}},\qquad
f=1-\sqrt{\frac{w_0}{w}} .
$$

Heavier doping does make each depleted edge thinner. When $w$ is divided by four, however, $x$ is only halved, so the lost fraction doubles.

There is a second way to see this. The missing charge in the column is $2\varepsilon E_j$ and the total dopant charge is $2\varepsilon E_l$, so

$$
1-f=\frac{E_j}{E_l}.
$$

The lost fraction is the built-in junction field measured against the field of full depletion. This relation needs no sharp depletion edge and no neutral core. The lateral voltage needed for full depletion, from p centre to n centre, is $2\times\tfrac12E_l(w/2)=E_lw/2$. Narrowing at fixed dose lowers this voltage in proportion to $w$, while the built-in voltage hardly changes. Eventually the built-in voltage can nearly close the column unaided.

## Where the gain turns into a loss

Set $s=\sqrt{w/w_0}$, with $s>1$. Then $w=w_0s^2$ and $f=(s-1)/s$, so

$$
R\propto\frac{s^3}{s-1},\qquad
\frac{d}{ds}\frac{s^3}{s-1}
=\frac{3s^2(s-1)-s^3}{(s-1)^2}
=\frac{s^2(2s-3)}{(s-1)^2}.
$$

The derivative is negative for $s<3/2$ and positive above it. The minimum is therefore at $s=3/2$, which gives $w=9w_0/4=9V_*/(2E_l)$ and $f=1/3$. Substitution yields

$$
R_{\min}=\frac{L}{\mu\varepsilon E_l}\cdot\frac{9V_*}{2E_l}\cdot3
=\frac{27LV_*}{2\mu\varepsilon E_l^2}.
$$

The competition is plainest in the logarithmic slope. Since $d\ln s/d\ln w=1/2$,

$$
\frac{d\ln R}{d\ln w}=1-\frac{1}{2(s-1)} .
$$

The 1 is the benefit of packing the same dose into less width. The second term is the cost of lost conducting width. For wide columns the cost is small. At $s=3/2$ the two cancel, and below that the cost wins.

## A worked case in the 4H-SiC regime

The following round values are roughly those of a 1200 V 4H-SiC device: relative permittivity 10, $V_{bi}=3$ V, $E_l=1$ MV/cm, $L=10$ µm, $\mu=300$ cm²/Vs and 300 K. A vertical field of 1.2 MV/cm over 10 µm supports 1200 V.

With $V_T=0.02585$ V, $V_*=2.948$ V. Since 1 MV/cm is 0.1 V/nm,

$$
w_0=\frac{2(2.948)}{0.1}=59.0\ \text{nm},\qquad
\frac94w_0=132.7\ \text{nm}.
$$

The dose is $1.105\times10^{13}$ cm⁻², so the doping at the minimum is $8.33\times10^{17}$ cm⁻³. Each edge loses

$$
x=\sqrt{\frac{2.948\times132.7}{2\times0.1}}=44.2\ \text{nm},
$$

which leaves a core of 44.2 nm. The resistance is 0.150 mΩ cm², three times the 0.050 mΩ cm² that the same column would have without built-in depletion.

The table holds the dose, $L$ and $\mu$ fixed. Its open fractions and last column come from a numerical solution of the Poisson–Boltzmann equation across both columns. Resistances are in mΩ cm².

| $w$ (nm) | Open fraction | $R$ for $f=1$ | $R$ |
|---:|---:|---:|---:|
| 1000 | 0.757 | 0.376 | 0.497 |
| 500 | 0.657 | 0.188 | 0.287 |
| 200 | 0.457 | 0.075 | 0.165 |
| 132.7 | 0.333 | 0.050 | 0.150 |
| 90 | 0.191 | 0.034 | 0.178 |
| 70 | 0.083 | 0.026 | 0.316 |

Halving the width from 1000 to 500 nm multiplies $R$ by 0.58 instead of 0.50. Going from 200 to 132.7 nm gains only 9%, although the doping must rise by half. A further step to 90 nm loses 19%. The minimum is shallow on its wide side and steep on its narrow side.

Two comparisons isolate the cause. With everything else held fixed, lowering $V_{bi}$ to 1.5 V moves the numerical minimum from 132.7 to 65.2 nm, in step with $V_*$. If instead the doping is held at $1.105\times10^{17}$ cm⁻³, each edge keeps its 121 nm while the column shrinks. Relative to 1000 nm, $R$ then rises by factors of 1.16, 1.47 and 3.97 at 700, 500 and 300 nm. Without the rising dopant density there is no falling branch.

## Near closure and under drain voltage

The formula for $f$ assumes a neutral core. At 70 nm it gives 0.082, against 0.083 from the numerical solution. At $w_0$ it predicts infinite resistance, but real electrons have thermal energy and the resistance stays finite.

Well below closure the n column is almost fully depleted. Its centre lies above the junction potential by the area under a field that falls linearly to zero, $\tfrac12E_l(w/2)=E_lw/4$. The Boltzmann factor then gives the centre density

$$
n_c=N\exp\left[\frac{E_lw/4-V_{bi}/2}{V_T}\right]
=N\exp\left[-\frac{V_{bi}-E_lw/2}{2V_T}\right].
$$

At 50 nm this is $6.3\times10^{-5}N$, in agreement with the numerical solution. The resistance there is about 2300 mΩ cm², so the column is closed for practical purposes. Just below $w_0$ the remaining electrons still screen part of the dopant charge, and the formula gives too high a centre density.

Drain voltage adds to the problem. Where the n column stands at a voltage $V$ above the source-tied p column, $V_*$ is replaced by $V_*+V$. The current at each height is proportional to $f(V)\,dV/dz$. Integrating along the column shows that $f$ must be averaged over the voltage drop. At the 132.7 nm minimum, a drop of 0.5 V raises $R$ by 9%. The drain end closes, in this approximation, when

$$
V=\frac{E_lw}{2}-V_*=3.69\ \text{V}.
$$

## Mobility and ionization move the practical optimum

Doping to nearly $10^{18}$ cm⁻³ lowers the mobility and leaves some donors neutral in the core. Let the product of mobility and ionized fraction vary locally as $N^{-a}$. At fixed dose $N\propto1/w$, so this product varies as $w^a$ and the slope becomes

$$
\frac{d\ln R}{d\ln w}=1-a-\frac1{2(s-1)} .
$$

For $a<1$ it vanishes at

$$
s=1+\frac1{2(1-a)}=\frac{3-2a}{2-2a},\qquad
f=1-\frac1s=\frac1{3-2a}.
$$

The benefit of heavier doping is weaker, so the turning point comes at a wider column.

To size this for 4H-SiC, take these rough inputs:

- Mobility at 300 K: $40+910/[1+(N/2\times10^{17}\,\text{cm}^{-3})^{0.73}]$ cm²/Vs. Its low-doping limit of 950 falls as $T^{-2.4}$.
- Donors 0.07 eV and acceptors 0.20 eV from their bands, with degeneracy factors 2 and 4. The single donor level is a simplification. Nitrogen occupies two lattice sites, near 0.06 and 0.125 eV; with the donors split equally between them, the 300 K optimum found below moves from about 320 to about 350 nm and its resistance from 0.22 to 0.30 mΩ cm².
- $V_{bi}$ computed from the resulting core densities. The correction $2V_T$ is kept, which is approximate when ionization is incomplete.

Doping-dependent mobility, with $V_{bi}$ recomputed at each doping and full ionization kept, moves the optimum to 216 nm. Adding incomplete ionization moves it to about 320 nm, where $N=3.4\times10^{17}$ cm⁻³, 70% of the donors are ionized, 57% of the column is open and $R=0.22$ mΩ cm². In this fuller model the 132.7 nm column has $R\approx0.3$ mΩ cm², about a third more. The local exponent is $a=0.62$, for which the rule above gives 317 nm. The rule leaves out the slow change of $V_{bi}$ with doping.

At 450 K the optimum returns to about 216 nm, with $R=0.39$ mΩ cm². The open fraction there is 0.495, which by $f=1/(3-2a)$ corresponds to $a\approx0.49$. The weaker doping penalty accounts for most of the shift; the fall of $V_{bi}$ from 2.98 to 2.82 V adds a few per cent.

## Other limits of the model

Several neglected effects are small here. At the 132.7 nm minimum, confinement in the core costs about 0.9 meV for a mass of 0.4 electron masses (a hard-walled box of the core's width would give 0.5 meV, but the potential already bends inside the core). Degeneracy shifts the Fermi level by about 0.5 meV; $kT$ is 26 meV. At the junction, far from the column ends, the off-state field is $\sqrt{1.2^2+1^2}=1.56$ MV/cm. The exponent for interband tunnelling there is about 100, for a gap of about 3.3 eV and a reduced mass of 0.2 electron masses (115 for a triangular barrier, 96 for a two-band one). The highest field lies at the column ends: between flat equipotential contacts, the column charge adds about $0.74E_l$ to the vertical field at the source end of the n-column centre, giving 1.94 MV/cm, where the exponents are 93 and 77. Tunnelling is negligible in both places. Mobility anisotropy enters as a prefactor: $R_{\min}$ varies inversely with the vertical mobility, and the best width is unchanged. In 4H-SiC the electron mobility along the c axis, which is vertical in ordinary wafers, is higher than in the plane, so using an in-plane value would overstate the resistance.

Avalanche bears on the choice of $E_l$. A rough estimate uses the in-plane hole coefficient $3.0\times10^7\exp(-1.6\times10^7/E)$ cm⁻¹, with $E$ in V/cm, along the whole field line that crosses the junction at mid-height. The ionization integral is then 0.05 at 132.7 nm and 0.09 at 1000 nm. Along the centre of the n column, which includes the raised field at the source end, it is 0.06 and 0.14. These are not strict bounds, since published coefficients differ at these fields, but they lie well below the value of 1 that would signal possible breakdown. The chosen $E_l$ thus appears cautious for ideal columns; the estimate leaves out the real end structure, edge termination and charge imbalance.

## What to do in design

The 133 nm optimum belongs to the simplified model and is not a design target. The assumptions that matter most for its position, among those sized here, are constant mobility and full ionization. Removing them moves the optimum to about 320 nm and raises the minimum resistance from 0.15 to 0.22 mΩ cm². At 1000 nm the constant-mobility model is still on the falling branch, but built-in depletion already raises $R$ by 32% over the value for a fully open column.

For columns that meet the model's assumptions, three rules follow.

1. **Raise the doping as the column narrows.** Narrowing at unchanged doping lowers the off-state lateral field but raises the resistance.
2. **Stay on the wide side of the minimum.** Just above the best width, the resistance at fixed dose changes little with the chosen width, and the reserve against closure by drain voltage is larger than at the minimum. A fabrication error in width is a different matter, because at fixed doping it upsets the charge balance. If the n columns are wider by a fraction $\delta$ and the p columns narrower by the same fraction, the average net doping is $N\delta$. In fully depleted columns this changes the vertical field over the length $L$ by $qN\delta L/\varepsilon=2E_l\delta L/w$. For $\delta=1\%$ that is 1.5 MV/cm at 132.7 nm, more than the whole design field of 1.2 MV/cm, and 0.2 MV/cm at 1000 nm. Charge balance can therefore demand wider columns than the resistance alone would suggest; how much wider depends on the width error and on the field margin.
3. **Use any real margin in lateral field to raise the dose.** At constant mobility, doubling $E_l$ to 2 MV/cm halves the best width to 66 nm and cuts $R_{\min}$ fourfold, to 0.037 mΩ cm². The gain is available only if the total field, including the vertical part, still satisfies the breakdown limit. At 2 MV/cm the end contribution of $0.74E_l$ raises the field at the source end of the n column to about 2.7 MV/cm, and at the drain end it exceeds the 1.2 MV/cm vertical field, so the column is no longer fully depleted there. The heavier doping also lowers mobility and ionization. In the fuller 300 K model above, the same doubling of $E_l$ lowers the minimum resistance only by a factor of about 1.5, from 0.22 to 0.15 mΩ cm², and the best width stays near 300 nm.

The numerical output below lists the values behind the table and most of the estimates.

## Computed values

```
INPUTS (round, 4H-SiC regime)
relative permittivity 10.0; T 300 K; kT/q 0.02585 V
V_bi 3.00 V; V* = V_bi-2kT/q 2.9483 V
lateral field 1.00 MV/cm; vertical 1.20 MV/cm
length 10.0 um; blocking 1200 V; mobility 300 cm2/Vs
dose 1.1053e+13 cm^-2; charge 1.771 uC/cm2
RESULTS, constant mobility
closure width w0 58.97 nm; optimum 9w0/4 132.67 nm
minimum R, formula 0.1498 mOhm cm2
numerical: V_bi 3.0 V, E_l 1 MV/cm: w 132.67 nm, R 0.1498 mOhm cm2
numerical: V_bi 1.5 V, E_l 1 MV/cm: w 65.16 nm, R 0.0736 mOhm cm2
numerical: V_bi 3.0 V, E_l 2 MV/cm: w 66.34 nm, R 0.0375 mOhm cm2
mobility ~ N^-0.4: numerical w 198.2 nm, rule 198.2 nm
TABLE: w nm | N cm^-3 | lost per side nm | open formula | open numerical
       | R no depletion | R formula | R numerical (mOhm cm2)
1000.0 | 1.105e+17 | 121.4 | 0.7572 | 0.7572 | 0.3765 | 0.4972 | 0.49721
500.0 | 2.211e+17 | 85.9 | 0.6566 | 0.6566 | 0.1882 | 0.2867 | 0.28669
200.0 | 5.526e+17 | 54.3 | 0.4570 | 0.457 | 0.0753 | 0.1648 | 0.16475
132.7 | 8.331e+17 | 44.2 | 0.3333 | 0.3333 | 0.0499 | 0.1498 | 0.14984
90.0 | 1.228e+18 | 36.4 | 0.1906 | 0.1906 | 0.0339 | 0.1778 | 0.17776
70.0 | 1.579e+18 | 32.1 | 0.0822 | 0.08332 | 0.0264 | 0.3206 | 0.31629
50.0 | 2.211e+18 | all | closed | 8.04e-06 | 0.0188 | infinite | 2341.3
70 nm: junction field 0.9167 MV/cm, lost fraction 0.9167
50 nm: centre density/N numerical 6.308e-05, formula 6.312e-05
fixed N 1.105e+17 cm^-3, R relative to 1000 nm:
  700, 500, 300 nm: 1.159, 1.472, 3.972
NEGLECTED EFFECTS (rough material values)
mobility(N), 300 K: optimum 216 nm, R 0.150 mOhm cm2
  N 5.12e+17 cm^-3, open 0.471, ionized 1.000, mobility 345 cm2/Vs, V_bi 3.069 V
+ incomplete ionization, 300 K: optimum 321 nm, R 0.222 mOhm cm2
  N 3.44e+17 cm^-3, open 0.573, ionized 0.701, mobility 406 cm2/Vs, V_bi 2.976 V
+ incomplete ionization, 450 K: optimum 216 nm, R 0.392 mOhm cm2
  N 5.12e+17 cm^-3, open 0.495, ionized 0.854, mobility 147 cm2/Vs, V_bi 2.824 V
same full model at 132.7 nm, 300 K: R 0.294 mOhm cm2, ionized 0.552
local exponent a 0.623; rule gives 317 nm
0.5 V along column at optimum: R times 1.090
column voltage that closes the drain end 3.69 V
avalanche integral, upper estimate: 0.053 (optimum), 0.088 (1000 nm)
peak off-state field 1.562 MV/cm; tunnelling exponent 115
confinement energy 0.48 meV in 44.2 nm core; kT 25.85 meV
degeneracy shift of Fermi level 0.45 meV
vertical mobility 20% lower: minimum R 0.1873 mOhm cm2
```
